# Born effective charges from polarization and force with ultrasoft pseudopotentials: a numerical check

```python
# Born effective charges with ultrasoft pseudopotentials (Hartree units, 1D layered model).
# Under test: Z*_I = dp/dR_I (zero field) = dF_I/dE, and sum_I Z*_I = sum Z - f N = 0.
# p = sum Z R - f x, x = -(a/2pi) Im ln prod det(C_k^+ B_k C_k+b), B = augmented exp(-ibx),
# S = 1 + beta q beta^+, d = dipole of Q, K = dB/db, W = P_c dC/dk, xi = i(SW+KC),
# f occupation, N bands, C occupied plane-wave coefficients, E macroscopic field.
# Ion-ion energy is omitted: it is field independent and its forces sum to zero.
import numpy as np
from scipy.constants import physical_constants as pc
a, area, f, N, M = 6.0, 50.0, 2, 2, 10
G0 = 2*np.pi/a
m = np.arange(-M, M+1); mg = np.arange(-2*M, 2*M+1); g = mg*G0; nG = len(m)
idx = m[:, None]-m[None, :]+2*M
kern = np.where(mg != 0, 4*np.pi/(area*np.where(mg != 0, g, 1.0)**2), 0.0)
AT = [dict(Z=1., U=1., w=.8, sig=.9, tau=.5, qs=.3, qp=.2, d=.10, Ds=.2, Dp=.5),
      dict(Z=3., U=3., w=1., sig=.8, tau=.5, qs=.5, qp=.4, d=.15, Ds=-.5, Dp=-.3)]
R0 = np.array([0.0, 2.5]); Zion = np.array([t['Z'] for t in AT])
dag = lambda X: np.conj(np.swapaxes(X, -1, -2))
mesh = lambda n: (np.arange(n)+.5)*G0/n-G0/2
fd = lambda F, h: (F(-2*h)-8*F(-h)+8*F(h)-F(2*h))/(12*h)

def Qhat(t, x):
    x = np.atleast_1d(x); e = np.exp(-(x*t['tau'])**2/2); Q = np.zeros((len(x), 2, 2), complex)
    Q[:, 0, 0] = t['qs']*e; Q[:, 1, 1] = t['qp']*(1-(x*t['tau'])**2)*e
    Q[:, 0, 1] = Q[:, 1, 0] = -1j*x*t['d']*e
    return Q

class Cell:
    def __init__(c, R, ks):
        c.R, c.Nk = R, len(ks); c.q = q = ks[:, None]+m[None, :]*G0
        c.b, c.bd, c.vl, c.Q = [], [], [], []
        for t, r in zip(AT, R):
            s = t['sig']; bs = (4*np.pi*s*s)**.25*np.exp(-(q*s)**2/2-1j*q*r)/np.sqrt(a)
            c.b.append(np.stack([bs, -1j*np.sqrt(2)*s*q*bs], -1))
            c.bd.append(np.stack([-q*s*s*bs, -1j*np.sqrt(2)*s*(1-(q*s)**2)*bs], -1))
            c.vl.append(-(t['Z']*kern+t['U']*t['w']*np.sqrt(2*np.pi))*np.exp(-(g*t['w'])**2/2-1j*g*r)/a)
            c.Q.append(Qhat(t, g)*np.exp(-1j*g*r)[:, None, None])
        c.qm = [np.diag([t['qs'], t['qp']]) for t in AT]
        c.D0 = [np.diag([t['Ds'], t['Dp']]) for t in AT]
        c.vloc = c.vl[0]+c.vl[1]
        c.S = np.eye(nG)+sum(c.op(I, c.qm[I]) for I in (0, 1))
        e, u = np.linalg.eigh(c.S); c.Sm = (u/np.sqrt(e)[:, None, :])@dag(u)
        c.Hfix = np.eye(nG)*(q**2/2)[:, :, None]+sum(c.op(I, c.D0[I]) for I in (0, 1))+c.pot(c.vloc)
    def op(c, I, D): return c.b[I]@D@dag(c.b[I])
    def Dscr(c, I, v): return np.einsum('g,gij->ij', v, np.conj(c.Q[I]))
    def pot(c, v): return v[idx][None]+sum(c.op(I, c.Dscr(I, v)) for I in (0, 1))
    def move(c, O): return -1j*(c.q[:, :, None]-c.q[:, None, :])*O
    def movpot(c, v, I): return c.move(c.op(I, c.Dscr(I, v)))+c.op(I, c.Dscr(I, 1j*g*v))
    def dens(c, P):
        T = P.sum(0).ravel(); i = idx.ravel()
        n = np.bincount(i, T.real, len(g))+1j*np.bincount(i, T.imag, len(g))
        for I in (0, 1): n = n+np.einsum('gij,ji->g', c.Q[I], (dag(c.b[I])@P@c.b[I]).sum(0))
        return f*n/(a*c.Nk)
    def dens_move(c, P, I):
        b = c.b[I]; bp = -1j*c.q[:, :, None]*b
        r0 = (dag(b)@P@b).sum(0); r1 = (dag(bp)@P@b+dag(b)@P@bp).sum(0)
        return f*(np.einsum('gij,ji->g', c.Q[I], r1)-1j*g*np.einsum('gij,ji->g', c.Q[I], r0))/(a*c.Nk)
    def diag(c, T):
        c.eps, u = np.linalg.eigh(c.Sm@T@c.Sm); c.V = c.Sm@u; c.C = c.V[:, :, :N]
    def links(c):
        c.bk = G0/c.Nk; c.B0 = np.array([np.eye(nG)]*(c.Nk-1)+[np.eye(nG, k=1)], complex)
        c.Ba = [c.b[I]@(Qhat(AT[I], c.bk)[0]*np.exp(-1j*c.bk*c.R[I]))@dag(np.roll(c.b[I], -1, 0)) for I in (0, 1)]
        c.B = c.B0+c.Ba[0]+c.Ba[1]
    def xsum(c, B=None):
        Mk = dag(c.C)@(c.B if B is None else B)@np.roll(c.C, -1, 0)
        x = -a/(2*np.pi)*np.angle(np.linalg.det(Mk)).sum(); ref = N*c.R[1]
        return ref+(x-ref+a/2) % a-a/2
    def dipole(c): return Zion@c.R-f*c.xsum()
    def av(c, X, Y): return np.sum(np.conj(X)*Y)/c.Nk
    def dots(c, I):
        H = c.move(c.op(I, c.D0[I]))+c.movpot(c.vloc+c.vH, I)+c.pot(-1j*g*c.vl[I])
        return H, c.move(c.op(I, c.qm[I]))
    def enthalpy(c):
        n = c.dens(c.C@dag(c.C))
        return f*c.av(c.C, c.Hfix@c.C).real+a/2*np.sum(kern*abs(n)**2)-c.E*c.dipole()
    def force(c, I):
        C = c.C; Hd, Sd = c.dots(I); Cn = np.roll(C, -1, 0); qn = np.roll(c.q, -1, 0)
        Bd = -1j*(c.q[:, :, None]-qn[:, None, :]+c.bk)*c.Ba[I]
        xe = -a/(2*np.pi)*np.einsum('kii->', np.linalg.solve(dag(C)@c.B@Cn, dag(C)@Bd@Cn)).imag
        return np.array([c.E*Zion[I], -f*c.av(C, Hd@C).real,
                         f*c.av(dag(C)@c.H@C, dag(C)@Sd@C).real, -c.E*f*xe])

def scf(R, Nk, E=0.0, n0=None):
    c = Cell(np.array(R, float), mesh(Nk)); c.links(); c.E = E
    n = np.zeros(len(g), complex) if n0 is None else n0.copy(); Wop = 0*c.S
    for it in range(400):
        c.vH = kern*n; c.H = c.Hfix+c.pot(c.vH); c.diag(c.H+Wop); C = c.C
        no = c.dens(C@dag(C)); err = abs(no-n).max()
        if E:
            Cn = np.roll(C, -1, 0); Mi = np.linalg.inv(dag(C)@c.B@Cn)
            w = 1j*E/(2*c.bk)*(c.B@Cn@Mi-np.roll(dag(c.B)@C@dag(Mi), 1, 0))
            Wn = w@dag(C)@c.S; Wn = Wn+dag(Wn); err = max(err, abs(Wn-Wop).max()); Wop = Wn
        if err < 1e-12: break
        n = n+0.7*(no-n)
    assert err < 1e-12
    c.n = n
    return c

def response(c):
    C, ev, Vc = c.C, c.eps[:, None, :N], c.V[:, :, N:]
    den = c.eps[:, N:, None]-ev
    solve = lambda src: -Vc@((dag(Vc)@src)/den)
    dk = lambda I, D: c.bd[I]@D@dag(c.b[I])+c.b[I]@D@dag(c.bd[I])
    dH = np.eye(nG)*c.q[:, :, None]+sum(dk(I, c.D0[I]+c.Dscr(I, c.vloc+c.vH)) for I in (0, 1))
    dS = sum(dk(I, c.qm[I]) for I in (0, 1))
    Ka = [c.op(I, -1j*AT[I]['d']*np.array([[0, 1.], [1, 0]]))+c.b[I]@c.qm[I]@dag(c.bd[I]) for I in (0, 1)]
    K = Ka[0]+Ka[1]; W = solve(dH@C-(dS@C)*ev); xi = 1j*(c.S@W+K@C)
    def selfc(src, n0):
        n1 = n0.copy()
        for it in range(400):
            X = solve(src+c.pot(kern*n1)@C); no = n0+c.dens(X@dag(C)+C@dag(X))
            err = abs(no-n1).max(); n1 = n1+0.7*(no-n1)
            if err < 1e-12: break
        assert err < 1e-12
        return X, kern*n1
    XE, vE = selfc(xi, np.zeros(len(g), complex)); pol, frc, tot = [], [], 0
    for I in (0, 1):
        Hd, Sd = c.dots(I); s = dag(C)@Sd@C
        xe = -(c.av(C, Sd@W)+c.av(C, c.move(Ka[I])@C)-c.av(s, dag(C)@K@C)).imag
        Xu, _ = selfc(Hd@C-(Sd@C)*ev, c.dens_move(C@dag(C), I)-c.dens(C@s@dag(C))); tot = tot+Xu
        pol.append([Zion[I], -f*xe, -2*f*c.av(Xu, 1j*c.S@W).real, -2*f*c.av(Xu, 1j*K@C).real])
        frc.append([Zion[I], -f*xe, -2*f*c.av(XE, Hd@C).real, 2*f*c.av(XE, (Sd@C)*ev).real,
                    -f*c.av(C, c.movpot(vE, I)@C).real, f*c.av(s, dag(C)@c.pot(vE)@C).real])
    qC = c.q[:, :, None]*C
    assert abs(tot+1j*(qC-C@(dag(C)@c.S@qC))).max() < 1e-8   # rigid shift of the orbitals
    return np.array(pol), np.array(frc)

print(f"a = {a} bohr, area = {area} bohr^2, f = {f}, N = {N}, plane waves = {nG}")
for nm, t, r in zip("AB", AT, R0):
    print(f"atom {nm}: R = {r} bohr, Z = {t['Z']}, U = {t['U']} Ha, w = {t['w']} bohr")
    print(f"  sigma = {t['sig']}, tau = {t['tau']}, d = {t['d']} bohr; q_s = {t['qs']}, q_p = {t['qp']}")
    print(f"  D0_s = {t['Ds']} Ha, D0_p = {t['Dp']} Ha")
st = {n: scf(R0, n) for n in (2, 4, 8, 16, 32)}
gap = st[32].eps[:, N].min()-st[32].eps[:, N-1].max(); assert gap > 0.05
print(f"gap (32 k) = {gap:.4f} Ha = {gap*pc['Hartree energy in eV'][0]:.3f} eV")

# Berry phase against the real-space centre of augmented Wannier densities
c = st[16]; A = dag(c.C)@c.b[1]; u, sv, vh = np.linalg.svd(A); Cw = c.C@u@vh
dx = 0.1; x = R0[1]+(np.arange(960)-480)*dx
w = np.exp(1j*x[:, None]*c.q.ravel()[None, :])@Cw.reshape(-1, N)/(c.Nk*np.sqrt(a))
nw = (abs(w)**2).sum(1); nps = nw.sum()*dx
for t, r in zip(AT, R0):
    for L in range(-7, 8):
        y = x-r-L*a; bs = (np.pi*t['sig']**2)**-.25*np.exp(-y*y/(2*t['sig']**2))
        pr = np.array([bs, np.sqrt(2)*y/t['sig']*bs])@w*dx; rho = (np.conj(pr)@pr.T).real
        ga = np.exp(-y*y/(2*t['tau']**2))/np.sqrt(2*np.pi*t['tau']**2)
        nw = nw+ga*(rho[0, 0]*t['qs']+rho[1, 1]*t['qp']*y*y/t['tau']**2+2*rho[0, 1]*t['d']*y/t['tau']**2)
xw = (x*nw).sum()*dx; xb = (4*st[32].xsum()-st[16].xsum())/3; xps = st[32].xsum(st[32].B0)
assert abs(nw.sum()*dx-N) < 1e-8 and abs(xw-xb) < 2e-5 and abs(xps-xw) > 2e-4
print(f"Wannier norm: smooth {nps:.6f}, augmented {nw.sum()*dx:.8f}")
print(f"centre sum: Wannier {xw:.7f} bohr, Berry extrapolated {xb:.7f} bohr")
print(f"Berry 16 k {st[16].xsum():.7f}, 32 k {st[32].xsum():.7f}, unaugmented 32 k {xps:.7f} bohr")

# force in a finite field against the slope of the enthalpy
e = np.eye(2); E0, hR, hE = 2e-3, 2e-3, 1e-3; n8 = st[8].n; cf = scf(R0, 8, E0, n8)
print(f"field = {E0} au = {E0*pc['atomic unit of electric field'][0]*1e-10:.4f} V/angstrom, 8 k")
print(f"steps: hR = {hR} bohr, hE = {hE} au")
Fp = np.array([cf.force(I) for I in (0, 1)])
for I, nm in enumerate("AB"):
    Fn = -fd(lambda h: scf(R0+h*e[I], 8, E0, n8).enthalpy(), hR)
    assert abs(Fn-Fp[I].sum()) < 1e-8
    print(f"F_{nm} [EZ,H,Lambda S,field aug] = "+" ".join(f"{v:.7f}" for v in Fp[I])+" Ha/bohr")
    print(f"F_{nm} formula {Fp[I].sum():.8f}, enthalpy slope {Fn:.8f} Ha/bohr")
assert abs(Fp[:, 2]).max() > 1e-4 and abs(Fp[:, 3]).max() > 1e-6 and abs(Fp.sum()) < 1e-8
print(f"total force in field = {Fp.sum():.1e} Ha/bohr")

# both definitions by finite differences on the same mesh
Zp = np.array([fd(lambda h: scf(R0+h*e[I], 8, 0., n8).dipole(), hR) for I in (0, 1)])
def forces(E):
    s = scf(R0, 8, E, n8)
    return np.array([s.force(I).sum() for I in (0, 1)])
Zf = fd(forces, hE)
assert abs(Zp-Zf).max() < 1e-6 and abs(Zp.sum()) < 1e-7 and abs(Zf.sum()) < 1e-6
print(f"8 k dp/dR: Z*_A = {Zp[0]:.7f} e, Z*_B = {Zp[1]:.7f} e, sum = {Zp.sum():.1e}")
print(f"8 k dF/dE: Z*_A = {Zf[0]:.7f} e, Z*_B = {Zf[1]:.7f} e, sum = {Zf.sum():.1e}")

# linear response roads
res = {n: response(st[n]) for n in (2, 4, 8, 32)}
for n in res:
    assert abs(res[n][0].sum(1)-res[n][1].sum(1)).max() < 1e-9
    print(f"response, {n} k: Z*_A = {res[n][0][0].sum():.7f} e, sum rule residual = {res[n][0].sum():.2e} e")
pol, frc = res[32]
for nm, v in zip(["ion", "explicit", "iSW", "iKC"], pol.T):
    print(f"pol road {nm}: A {v[0]:.6f}, B {v[1]:.6f}, sum {v.sum():.6f} e")
for nm, v in zip(["ion", "explicit", "H dot", "eps S dot", "moving Q", "Lambda^E"], frc.T):
    print(f"force road {nm}: A {v[0]:.6f}, B {v[1]:.6f}, sum {v.sum():.6f} e")
print(f"pol road Z*: A {pol[0].sum():.7f} e, B {pol[1].sum():.7f} e")
print(f"force road Z*: A {frc[0].sum():.7f} e, B {frc[1].sum():.7f} e")
print(f"electronic sum = {pol[:, 1:].sum():.7f} e")
assert abs(pol.sum()) < 1e-7 and abs(frc.sum()) < 1e-7
assert abs(pol[:, 3]).max() > 1e-5 and abs(frc[:, [1, 3, 4, 5]]).max(0).min() > 1e-5
assert abs(frc[:, 1].sum()) > 1e-3 and abs(frc[:, 3].sum()) > 1e-3
bare = frc[:, [0, 2]].sum(); assert abs(bare) > 1e-3
print(f"sum with only ion and H dot terms = {bare:.6f} e")
Zn = {n: fd(lambda h: scf(R0+h*e[0], n, 0., st[n].n).dipole(), hR) for n in (16, 32)}
Zx = (4*Zn[32]-Zn[16])/3; ZA = pol[0].sum(); ratio = (Zn[16]-ZA)/(Zn[32]-ZA)
assert abs(Zx-ZA) < 1e-4 and 3 < ratio < 5
print(f"Berry Z*_A: 16 k {Zn[16]:.7f}, 32 k {Zn[32]:.7f}, extrapolated {Zx:.7f} e")
print(f"error ratio 16 k / 32 k = {ratio:.3f}")

# coarse-mesh residual equals f < d/dk Re tr C^+ S (k+G) C >
def mom(h):
    s = Cell(R0, mesh(2)+h); s.diag(s.Hfix+s.pot(st[2].vH))
    return s.av(s.S@s.C, s.q[:, :, None]*s.C).real
pred = f*fd(mom, 1e-3); r2 = res[2][0].sum()
assert abs(pred-r2) < 1e-7 and abs(r2) > 1e-6 and abs(r2) > abs(res[8][0].sum())
print(f"2 k residual: response {r2:.8f} e, k-derivative term {pred:.8f} e")
print("no test failed")
```

Printed output:

```
a = 6.0 bohr, area = 50.0 bohr^2, f = 2, N = 2, plane waves = 21
atom A: R = 0.0 bohr, Z = 1.0, U = 1.0 Ha, w = 0.8 bohr
  sigma = 0.9, tau = 0.5, d = 0.1 bohr; q_s = 0.3, q_p = 0.2
  D0_s = 0.2 Ha, D0_p = 0.5 Ha
atom B: R = 2.5 bohr, Z = 3.0, U = 3.0 Ha, w = 1.0 bohr
  sigma = 0.8, tau = 0.5, d = 0.15 bohr; q_s = 0.5, q_p = 0.4
  D0_s = -0.5 Ha, D0_p = -0.3 Ha
gap (32 k) = 0.6923 Ha = 18.837 eV
Wannier norm: smooth 1.343572, augmented 2.00000000
centre sum: Wannier 4.7515291 bohr, Berry extrapolated 4.7515292 bohr
Berry 16 k 4.7518531, 32 k 4.7516102, unaugmented 32 k 4.7946866 bohr
field = 0.002 au = 0.1028 V/angstrom, 8 k
steps: hR = 0.002 bohr, hE = 0.001 au
F_A [EZ,H,Lambda S,field aug] = 0.0020000 0.6594930 -0.2732203 0.0003934 Ha/bohr
F_A formula 0.38866606, enthalpy slope 0.38866606 Ha/bohr
F_B [EZ,H,Lambda S,field aug] = 0.0060000 -0.4828386 0.0901868 -0.0020142 Ha/bohr
F_B formula -0.38866606, enthalpy slope -0.38866606 Ha/bohr
total force in field = -9.3e-14 Ha/bohr
8 k dp/dR: Z*_A = 1.9019163 e, Z*_B = -1.9019163 e, sum = -2.5e-11
8 k dF/dE: Z*_A = 1.9019163 e, Z*_B = -1.9019163 e, sum = -2.4e-10
response, 2 k: Z*_A = 1.8063073 e, sum rule residual = 2.92e-01 e
response, 4 k: Z*_A = 1.8977732 e, sum rule residual = 7.24e-03 e
response, 8 k: Z*_A = 1.9003152 e, sum rule residual = 3.20e-06 e
response, 32 k: Z*_A = 1.9003164 e, sum rule residual = 2.37e-13 e
pol road ion: A 1.000000, B 3.000000, sum 4.000000 e
pol road explicit: A 0.197466, B -1.005237, sum -0.807772 e
pol road iSW: A 0.670752, B -3.740798, sum -3.070046 e
pol road iKC: A 0.032099, B -0.154281, sum -0.122182 e
force road ion: A 1.000000, B 3.000000, sum 4.000000 e
force road explicit: A 0.197466, B -1.005237, sum -0.807772 e
force road H dot: A 0.931946, B -5.583381, sum -4.651434 e
force road eps S dot: A -0.210148, B 1.590538, sum 1.380390 e
force road moving Q: A -0.023289, B 0.109750, sum 0.086460 e
force road Lambda^E: A 0.004342, B -0.011986, sum -0.007644 e
pol road Z*: A 1.9003164 e, B -1.9003164 e
force road Z*: A 1.9003164 e, B -1.9003164 e
electronic sum = -4.0000000 e
sum with only ion and H dot terms = -0.651434 e
Berry Z*_A: 16 k 1.9007222, 32 k 1.9004182, extrapolated 1.9003169 e
error ratio 16 k / 32 k = 3.985
2 k residual: response 0.29243199 e, k-derivative term 0.29243199 e
no test failed
```
